# Noncollinear PAW: spin matrices, the exchange-correlation field and its torque: test program

```python
# Noncollinear PAW + LSDA, Rydberg units (Ry, bohr, hbar=1). Result under test:
# rho_ij=(rho0_ij+m_ij.sigma)/2, D_ij=D0_ij+d_ij.sigma, dE=Tr(D drho). With the local
# 2x2 density (n+m.sigma)/2, n_pm=(n+-|m|)/2, the potential is v0+B.sigma,
# B=(v_plus-v_minus)/2*m/|m|; torque density B x m=0 for each field with its own m,
# and sum_ij d_ij x m_ji=0. Spin-orbit d_ij=lam*L_ij/2 can give a net spin
# torque if rho is not stationary, as in the worked example; in a self-consistent
# stationary state the summed spin-orbit torque is zero.
# i,j = s,px,py,pz; F_ij(r) real pair functions; combined index 2*i+spin.
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.linalg import expm
from scipy.constants import physical_constants as pc
from pyscf.dft import libxc

rng = np.random.default_rng(7)
Z, rc, rmax, lam, mix = 3.0, 1.5, 10.0, 0.01, np.pi/6
a, I2 = Z/2, np.eye(2)
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k], eps[i, k, j] = 1, -1
cs, cp = np.sqrt(1/(4*np.pi)), np.sqrt(3/(4*np.pi))
As, Ap, xc_, ex = 2*a**1.5, 2*a**2.5/np.sqrt(3), a*rc, np.exp(-a*rc)
Mm = np.array([[1, rc**2, rc**4], [0, 2*rc, 4*rc**3], [0, 2, 12*rc**2]])
ps_s = np.linalg.solve(Mm, As*ex*np.array([xc_-1, a*(2-xc_), a*a*(xc_-3)]))
ps_p = np.linalg.solve(Mm, Ap*ex*np.array([1, -a, a*a]))
core_ae = lambda r: 2*Z**3/np.pi*np.exp(-2*Z*r)
cb = -Z*core_ae(rc)/rc
ca = core_ae(rc)-cb*rc**2
core_ps = lambda r: np.where(r < rc, ca+cb*r*r, core_ae(r))
shape = lambda r: np.where(r < rc, (1-(r/rc)**2)**2, 0.0)

def waves(X, pseudo):
    r = np.linalg.norm(X, axis=0)
    Rs, Rp = As*(a*r-1)*np.exp(-a*r), Ap*np.exp(-a*r)
    if pseudo:
        Rs = np.where(r < rc, ps_s[0]+ps_s[1]*r**2+ps_s[2]*r**4, Rs)
        Rp = np.where(r < rc, ps_p[0]+ps_p[1]*r**2+ps_p[2]*r**4, Rp)
    return np.vstack([cs*Rs, cp*Rp*X])

def grid(nr, nt, nf, r0, r1):
    t, wt = leggauss(nr); r = r0+(r1-r0)*(t+1)/2; wr = wt*(r1-r0)/2*r*r
    u, wu = leggauss(nt); ph = 2*np.pi*(np.arange(nf)+0.3)/nf
    s = np.sqrt(1-u*u)
    e = np.array([np.outer(s, np.cos(ph)).ravel(), np.outer(s, np.sin(ph)).ravel(), np.repeat(u, nf)])
    wa = np.repeat(wu, nf)*2*np.pi/nf
    return (r[None, :, None]*e[:, None, :]).reshape(3, -1), np.repeat(r, nt*nf), np.outer(wr, wa).ravel(), wa

def lsda(p, m, code='LDA,VWN'):
    p, m = np.clip(p, 0, None), np.clip(m, 0, None)
    e, v = libxc.eval_xc(code, np.array([p, m]), spin=1, deriv=1)[:2]
    v = np.asarray(v[0])
    if v.shape[-1] != 2: v = v.T
    return 2*e*(p+m), 2*v[:, 0], 2*v[:, 1]

pair = lambda f: f[:, None, :]*f[None, :, :]
def dens(rho, F, core):
    n = len(F)
    return np.einsum('isjt,ijp->pst', rho.reshape(n, 2, n, 2), F, optimize=True)+core[:, None, None]/2*I2
def e_eig(N):                      # energy density from numerical eigenvalues
    l = np.linalg.eigvalsh(N); return lsda(l[:, 1], l[:, 0])[0]
def e_axis(N):                     # fixed z axis: diagonal elements only
    return lsda(N[:, 0, 0].real, N[:, 1, 1].real)[0]
def field(N, code='LDA,VWN'):      # closed formulas
    n = np.einsum('pss->p', N).real; m = np.einsum('ats,pst->ap', sig, N).real
    am = np.linalg.norm(m, axis=0)
    e, vp, vm = lsda((n+am)/2, (n-am)/2, code)
    return n, m, (vp+vm)/2, (vp-vm)/2*m/np.maximum(am, 1e-300), e
def fd_field(N, efun):             # numerical de/dn, de/dm
    h = 1e-4*np.linalg.eigvalsh(N)[:, 0]
    return np.array([(efun(N+h[:, None, None]/2*G)-efun(N-h[:, None, None]/2*G))/(2*h) for G in [I2, *sig]])
def dmat(F, w, v0, B):
    D0, d = F@(w*v0), np.einsum('ijp,ap->aij', F, w*B, optimize=True)
    return D0, d, np.kron(D0, I2)+sum(np.kron(d[c], sig[c]) for c in range(3))
mij = lambda rho: np.einsum('ats,isjt->aij', sig, rho.reshape(4, 2, 4, 2))
pairtq = lambda d, m: np.einsum('cab,aij,bji->cij', eps, d, m)
cross = lambda B, m: np.cross(B, m, axis=0)
nmax = lambda v: np.linalg.norm(v, axis=0).max()
crand = lambda *s: rng.normal(size=s)+1j*rng.normal(size=s)

# ---- D against finite differences, full-rank random rho, three pair-function sets
X, r, w, wa = grid(16, 10, 12, 0, rc)
fa, fp = waves(X, False), waves(X, True)
x, y, z = X/r
c2 = np.sqrt(15/(4*np.pi))
Ylm = [(0, cs+0*x), (1, cp*x), (1, cp*y), (1, cp*z), (2, c2*x*y), (2, c2*y*z), (2, c2*x*z),
       (2, c2/2*(x*x-y*y)), (2, np.sqrt(5/(16*np.pi))*(3*z*z-1))]
Qhat = sum(((pair(fa)-pair(fp))@(w*r**L*Y))[:, :, None]*(r**L*shape(r)*Y)
           / np.sum(w*r**(2*L)*shape(r)*Y*Y) for L, Y in Ylm)
Uq = np.linalg.qr(crand(8, 8))[0]
rr = Uq@np.diag(np.linspace(.2, .9, 8))@Uq.conj().T
assert np.allclose(mij(rr).conj(), mij(rr).transpose(0, 2, 1))
errD = 0
for F, core in [(pair(fa), core_ae(r)), (pair(fp), core_ps(r)), (pair(fp)+Qhat, core_ps(r))]:
    N = dens(rr, F, core)
    assert np.linalg.eigvalsh(N).min() > 0
    n, m, v0, B, e = field(N); D8 = dmat(F, w, v0, B)[2]; Dfd = np.zeros((8, 8), complex)
    for p in range(8):
        for q in range(p, 8):
            for ph in ([1] if p == q else [1, 1j]):
                G = np.zeros((8, 8), complex); G[p, q] += ph/2; G[q, p] += np.conj(ph)/2
                g = w@(e_eig(dens(rr+1e-4*G, F, core))-e_eig(dens(rr-1e-4*G, F, core)))/2e-4
                Dfd[p, q] += ph*g
                if p != q: Dfd[q, p] += np.conj(ph)*g
    errD = max(errD, abs(Dfd-D8).max())
    dfd = np.einsum('ats,isjt->aij', sig, Dfd.reshape(4, 2, 4, 2))/2
    assert abs(pairtq(dfd, mij(rr)).sum((1, 2))).max() < 1e-5
    assert abs(dfd-dfd.transpose(0, 2, 1)).max() < 1e-6
    g = fd_field(N, e_eig)
    assert abs(g[0]-v0).max() < 1e-6 and abs(g[1:]-B).max() < 1e-6
    assert nmax(cross(g[1:], m)) < 1e-6
    l, U = np.linalg.eigh(N); _, vp, vm = lsda(l[:, 1], l[:, 0])
    V = np.einsum('psk,pk,ptk->pst', U, np.stack([vm, vp], 1), U.conj())
    V2 = v0[:, None, None]*I2+np.einsum('ap,ast->pst', B, sig)
    assert abs(V-V2).max() < 1e-9 and abs(V2@N-N@V2).max() < 1e-12
    R = np.linalg.qr(crand(len(r), 2, 2))[0]
    assert abs(w@e_eig(R@N@R.conj().transpose(0, 2, 1))-w@e) < 1e-10
    am = np.linalg.norm(m, axis=0)
    Bx = -(6/np.pi)**(1/3)*(np.cbrt((n+am)/2)-np.cbrt((n-am)/2))*m/am
    assert abs(Bx-field(N, 'LDA,')[3]).max() < 1e-10
assert errD < 1e-6
# small-m limit
n0 = np.array([.01, .05, .2, 1., 5.]); mv = 1e-4*n0*np.array([[.6], [0], [.8]])
fx = np.asarray(libxc.eval_xc('LDA,VWN', np.array([n0/2, n0/2]), spin=1, deriv=2)[2][0])
if fx.shape[-1] != 3: fx = fx.T
Bs = field((n0[:, None, None]*I2+np.einsum('ap,ast->pst', mv, sig))/2)[3]
assert np.allclose(Bs, (fx[:, 0]-fx[:, 1])*mv, rtol=1e-5, atol=1e-14)   # 2 Ry/Ha times 1/2

# ---- spin-orbit matrix
Lm = np.zeros((3, 4, 4), complex); Lm[:, 1:, 1:] = -1j*eps
eh = (X/r)[:, :len(wa)]
Lq = np.array([[[np.sum(wa*cp*eh[p]*(-1j)*cp*cross(eh, np.eye(3)[q][:, None])[c]) for q in range(3)]
                for p in range(3)] for c in range(3)])
assert abs(Lq-Lm[:, 1:, 1:]).max() < 1e-12
Dso = sum(np.kron(lam/2*Lm[c], sig[c]) for c in range(3))

# ---- full PAW xc energy in a basis wider than the partial waves
Xo, ro, wo, _ = grid(20, 10, 12, rc, rmax)
Xf, rf, wf = np.hstack([X, Xo]), np.r_[r, ro], np.r_[w, wo]
chi = np.vstack([waves(Xf, True), np.exp(-rf**2), Xf[1]*np.exp(-rf**2), Xf[0]*Xf[2]*np.exp(-rf**2/2)])
proj = shape(r)*fp/((shape(r)*fp*fp)@w)[:, None]
P = (proj*w)@chi[:, :len(r)].T
qij = (pair(fa)-pair(fp))@w; Fc = pair(chi)
S = Fc@wf+P.T@qij@P
assert abs(P[:, :4]-np.eye(4)).max() < 1e-12 and abs(S[:4, :4]-np.eye(4)).max() < 1e-6
Pk, Sk = np.kron(P, I2), np.kron(S, I2)
def paw(C, f):
    g = (C*f)@C.conj().T; rho = Pk@g@Pk.T
    Ns = [dens(g, Fc, core_ps(rf)), dens(rho, pair(fa), core_ae(r)), dens(rho, pair(fp), core_ps(r))]
    return wf@e_eig(Ns[0])+w@e_eig(Ns[1])-w@e_eig(Ns[2]), rho, Ns
f = np.array([1, .7, .4]); C = crand(14, 3)
C /= np.sqrt(np.einsum('pn,pq,qn->n', C.conj(), Sk, C).real)
_, rho, Ns = paw(C, f)
D = dmat(pair(fa), w, *field(Ns[1])[2:4])[2]-dmat(pair(fp), w, *field(Ns[2])[2:4])[2]
H = dmat(Fc, wf, *field(Ns[0])[2:4])[2]+Pk.T@D@Pk
for _ in range(3):
    dC = crand(14, 3)/3
    g = (paw(C+1e-5*dC, f)[0]-paw(C-1e-5*dC, f)[0])/2e-5
    assert abs(g-2*np.einsum('n,pn,pq,qn', f, dC.conj(), H, C).real) < 1e-6
Lc = np.linalg.cholesky(S); A = crand(7, 7); h0 = np.kron(Lc@(A+A.conj().T)@Lc.T/4, I2)
def dspin(Ht):                     # d<sigma/2>/dt by explicit propagation
    o = []
    for t in (1e-5, -1e-5):
        Ct = expm(-1j*t*np.linalg.solve(Sk, Ht))@C
        o.append([np.einsum('n,pn,pq,qn', f, Ct.conj(), np.kron(S, s), Ct).real/2 for s in sig])
    return (np.array(o[0])-np.array(o[1]))/2e-5
Tr_so = pairtq(lam/2*Lm, mij(rho)).sum((1, 2))
assert abs(dspin(H+h0)).max() < 1e-7 and abs(Tr_so).max() > 1e-5
assert abs(dspin(H+h0+Pk.T@Dso@Pk)-Tr_so).max() < 1e-7

# ---- worked example
s2 = np.sqrt(.5)
beta = np.array([np.kron([np.cos(mix), 0, 0, np.sin(mix)], [1, 0]), np.kron([0, s2, 1j*s2, 0], [s2, s2]),
                 np.kron([-np.sin(mix), 0, 0, np.cos(mix)], [s2, 1j*s2])]).T
rho = beta@beta.conj().T; mm = mij(rho)
Epaw = paw(np.vstack([beta, np.zeros((6, 3))]), np.ones(3))[0]
Eae = wf@e_eig(dens(rho, pair(waves(Xf, False)), core_ae(rf)))
assert abs(Epaw-Eae) < 1e-9
def sphere(nr, nt):
    X, r, w, wa = grid(nr, nt, 8, 0, rc); o = []
    for ps, core in [(False, core_ae), (True, core_ps)]:
        F = pair(waves(X, ps)); N = dens(rho, F, core(r)); fl = field(N)
        o.append((F, N, fl, w@fl[4], dmat(F, w, fl[2], fl[3])))
    return r, w, wa, o
r, w, wa, (ae, ps) = sphere(32, 28); fine = sphere(48, 42)[3]
conv = max(abs(ae[3]-fine[0][3]), abs(ps[3]-fine[1][3]), abs(ae[4][2]-fine[0][4][2]).max(),
           abs(ps[4][2]-fine[1][4][2]).max())
assert conv < 5e-5
D0, d = ae[4][0]-ps[4][0], ae[4][1]-ps[4][1]
T = pairtq(d, mm).real
loc = max(nmax(cross(fd_field(o[1], e_eig)[1:], o[2][1])) for o in (ae, ps))
mixed = nmax(cross(ps[2][3], ae[2][1])); axis = cross(fd_field(ae[1], e_axis)[1:], ae[2][1])
assert loc < 1e-6 and mixed > 1e-4 and nmax(axis) > 1e-4
assert abs(T).max() > 1e-5 and abs(T.sum((1, 2))).max() < 1e-12
avg = lambda N: np.repeat(np.einsum('rast,a->rst', N.reshape(-1, len(wa), 2, 2), wa)/(4*np.pi), len(wa), 0)
fb = field(avg(ae[1])); G = crand(8, 8); G = (G+G.conj().T)/4
g = w@(e_eig(avg(dens(rho+1e-5*G, ae[0], core_ae(r))))-e_eig(avg(dens(rho-1e-5*G, ae[0], core_ae(r)))))/2e-5
assert abs(g-np.trace(dmat(ae[0], w, fb[2], fb[3])[2]@G).real) < 1e-6
tsph = cross(fb[3], ae[2][1])
assert nmax(tsph) > 1e-4 and abs(tsph@w).max() < 1e-12
Tso = pairtq(lam/2*Lm, mm).sum((1, 2)).real
rot = lambda c, t: np.kron(np.eye(4), expm(-0.5j*t*sig[c]))
Trot = np.array([-sum(s*np.trace(Dso@rot(c, s*1e-4)@rho@rot(c, -s*1e-4)).real for s in (1, -1))/2e-4 for c in range(3)])
Torb = np.array([(1j*np.trace((Dso@np.kron(l, I2)-np.kron(l, I2)@Dso)@rho)).real for l in Lm])
assert abs(Trot-Tso).max() < 1e-9 and abs(Torb+Tso).max() < 1e-14
Eo = [w@e_eig(dens(rot(1, t)@rho@rot(1, -t), ae[0], core_ae(r))) for t in (0, 0.9)]
assert abs(Eo[0]-Eo[1]) < 1e-10

vec = lambda v, k=5: '('+', '.join(f'{round(float(np.real(t)), k)+0.0:.{k}f}' for t in np.ravel(v))+')'
eV = pc['Rydberg constant times hc in eV'][0]
print(f'Z = {Z}, r_c = {rc} bohr, lambda = {lam} Ry, mixing = {np.degrees(mix):.0f} deg')
print('pseudo s  a,b,c (bohr^-1.5,-3.5,-5.5) =', vec(ps_s))
print('pseudo p  a,b,c (bohr^-2.5,-4.5,-6.5) =', vec(ps_p))
print('pseudo core a,b (bohr^-3,-5) =', vec([ca, cb]))
print(f'q_ss = {qij[0,0]:.5f}, q_pp = {qij[1,1]:.5f}')
names = {'ss': (0, 0), 'sz': (0, 3), 'zz': (3, 3), 'xx': (1, 1)}
for k, (i, j) in names.items():
    print(f'rho0_{k} = {np.trace(rho[2*i:2*i+2, 2*j:2*j+2]).real:.5f}, m_{k} = {vec(mm[:, i, j])}')
print('Im m_xy =', vec(mm[:, 1, 2].imag))
X0 = np.array([[np.sin(np.pi/3)], [0], [np.cos(np.pi/3)]]); pt = []
print('point r = 1 bohr, theta = 60 deg, phi = 0')
for tag, isps, core in [('AE', False, core_ae), ('PS', True, core_ps)]:
    ph = waves(X0, isps); N = dens(rho, pair(ph), core(np.ones(1))); n, m, v0, B, _ = field(N)
    am = np.linalg.norm(m); _, vp, vm = lsda((n+am)/2, (n-am)/2); Bf = fd_field(N, e_eig)[1:]; pt.append((m, B))
    print(f'{tag} phi s,x,y,z = {vec(ph)} bohr^-1.5, core = {core(np.ones(1))[0]:.5f} bohr^-3')
    print(f'{tag} n = {n[0]:.5f}, m = {vec(m)}, |m| = {am:.5f} bohr^-3')
    print(f'{tag} n+ = {(n[0]+am)/2:.5f}, n- = {(n[0]-am)/2:.5f} bohr^-3')
    print(f'{tag} v+ = {vp[0]:.5f}, v- = {vm[0]:.5f}, v0 = {v0[0]:.5f} Ry')
    print(f'{tag} B = {vec(B)} Ry, finite diff. {vec(Bf)} Ry')
    print(f'{tag} |B| = {np.linalg.norm(B):.5f} Ry = {np.linalg.norm(B)*eV:.4f} eV; exchange part {np.linalg.norm(field(N, "LDA,")[3]):.5f} Ry')
cosang = (pt[0][0]*pt[1][0]).sum()/np.linalg.norm(pt[0][0])/np.linalg.norm(pt[1][0])
print(f'angle m_AE to m_PS = {np.degrees(np.arccos(cosang)):.2f} deg')
print('B_PS x m_AE at point =', vec(cross(pt[1][1], pt[0][0]), 6), 'Ry/bohr^3')
print('sphere moment AE =', vec(ae[2][1]@w), ' PS =', vec(ps[2][1]@w))
print(f'E1 = {ae[3]:.5f}, E1~ = {ps[3]:.5f}, difference = {ae[3]-ps[3]:.5f} Ry')
print(f'all space: E_xc PAW = {Epaw:.4f}, all-electron = {Eae:.4f} Ry')
for k, (i, j) in names.items():
    print(f'D0_{k} = {D0[i,j]:.5f}, d_{k} = {vec(d[:, i, j])} Ry')
for k, (i, j) in names.items():
    print(f'd x m, pair {k} = {vec(T[:, i, j], 6)} Ry')
print('pair zs =', vec(T[:, 3, 0], 6), ' yy =', vec(T[:, 2, 2], 6), 'Ry')
print(f'|sum of all pairs| = {np.linalg.norm(T.sum((1, 2))):.1e} Ry')
print(f'grid max |B x m|, own field (finite diff.) = {loc:.1e} Ry/bohr^3')
print(f'grid max |B_PS x m_AE| = {mixed:.5f} Ry/bohr^3')
print(f'fixed axis: grid max local = {nmax(axis):.5f} Ry/bohr^3, integral = {vec(axis@w)} Ry')
print(f'spherical field: grid max local = {nmax(tsph):.5f} Ry/bohr^3, |integral| = {np.linalg.norm(tsph@w):.1e} Ry')
print(f'spin-orbit spin torque = {vec(Tso)} Ry = {np.linalg.norm(Tso)*eV*1e3:.2f} meV')
print('spin-orbit orbital torque =', vec(Torb), 'Ry')
print(f'max |D - finite difference| = {errD:.1e} Ry, grid change = {conv:.1e} Ry')
print('OK')
```

Running it gives:

```
Z = 3.0, r_c = 1.5 bohr, lambda = 0.01 Ry, mixing = 30 deg
pseudo s  a,b,c (bohr^-1.5,-3.5,-5.5) = (0.43643, 0.09076, -0.03093)
pseudo p  a,b,c (bohr^-2.5,-4.5,-6.5) = (1.01924, -0.44018, 0.06055)
pseudo core a,b (bohr^-3,-5) = (0.01167, -0.00424)
q_ss = -0.01536, q_pp = 0.08972
rho0_ss = 1.00000, m_ss = (0.00000, 0.25000, 0.75000)
rho0_sz = 0.00000, m_sz = (0.00000, -0.43301, 0.43301)
rho0_zz = 1.00000, m_zz = (0.00000, 0.75000, 0.25000)
rho0_xx = 0.50000, m_xx = (0.50000, 0.00000, 0.00000)
Im m_xy = (-0.50000, 0.00000, 0.00000)
point r = 1 bohr, theta = 60 deg, phi = 0
AE phi s,x,y,z = (0.11564, 0.30043, 0.00000, 0.17345) bohr^-1.5, core = 0.04261 bohr^-3
AE n = 0.13119, m = (0.04513, 0.00854, 0.03492), |m| = 0.05770 bohr^-3
AE n+ = 0.09444, n- = 0.03675 bohr^-3
AE v+ = -1.22838, v- = -0.99230, v0 = -1.11034 Ry
AE B = (-0.09233, -0.01747, -0.07144) Ry, finite diff. (-0.09233, -0.01747, -0.07144) Ry
AE |B| = 0.11804 Ry = 1.6060 eV; exchange part 0.15253 Ry
PS phi s,x,y,z = (0.13999, 0.27064, 0.00000, 0.15626) bohr^-1.5, core = 0.00742 bohr^-3
PS n = 0.08806, m = (0.03662, 0.00427, 0.03975), |m| = 0.05422 bohr^-3
PS n+ = 0.07114, n- = 0.01692 bohr^-3
PS v+ = -1.11210, v- = -0.82286, v0 = -0.96748 Ry
PS B = (-0.09770, -0.01138, -0.10603) Ry, finite diff. (-0.09770, -0.01138, -0.10603) Ry
PS |B| = 0.14462 Ry = 1.9677 eV; exchange part 0.19555 Ry
angle m_AE to m_PS = 10.35 deg
B_PS x m_AE at point = (0.000508, -0.001373, -0.000320) Ry/bohr^3
sphere moment AE = (0.46790, 0.41517, 0.30972)  PS = (0.37817, 0.35172, 0.29881)
E1 = -4.88689, E1~ = -0.88585, difference = -4.00103 Ry
all space: E_xc PAW = -5.8214, all-electron = -5.8214 Ry
D0_ss = -0.11545, d_ss = (0.00508, 0.00422, 0.00342) Ry
D0_sz = 0.00053, d_sz = (-0.00002, -0.00406, 0.00381) Ry
D0_zz = -0.20328, d_zz = (-0.00186, -0.00288, 0.00183) Ry
D0_xx = -0.19999, d_xx = (-0.00360, -0.00011, 0.00333) Ry
d x m, pair ss = (0.002307, -0.003813, 0.001271) Ry
d x m, pair sz = (-0.000109, 0.000007, 0.000007) Ry
d x m, pair zz = (-0.002088, 0.000466, -0.001398) Ry
d x m, pair xx = (0.000000, 0.001667, 0.000057) Ry
pair zs = (-0.000109, 0.000007, 0.000007)  yy = (0.000000, 0.001667, 0.000057) Ry
|sum of all pairs| = 7.9e-18 Ry
grid max |B x m|, own field (finite diff.) = 3.4e-11 Ry/bohr^3
grid max |B_PS x m_AE| = 0.03237 Ry/bohr^3
fixed axis: grid max local = 0.01884 Ry/bohr^3, integral = (0.01035, -0.01691, 0.00000) Ry
spherical field: grid max local = 0.01141 Ry/bohr^3, |integral| = 2.7e-17 Ry
spin-orbit spin torque = (0.00000, 0.00500, 0.00000) Ry = 68.03 meV
spin-orbit orbital torque = (0.00000, -0.00500, 0.00000) Ry
max |D - finite difference| = 1.7e-10 Ry, grid change = 3.5e-12 Ry
OK
```
